# Why the Kohn-Sham virial ratio of the helium atom differs from -2: verification in Python

```python
# Virial relation of Kohn-Sham DFT for the He atom (hartree atomic units).
# n_g(r) = g^3 n(g r); a prime is d/dg at g = 1.  T, W, V: kinetic, e-e and e-nucleus
# energies; Ts: noninteracting kinetic energy; U: Hartree; Tc = T - Ts;
# Ec = E - Ts - V - U - Ex; vs, vc: Kohn-Sham and correlation potentials.
# Under test: exact E = -(Ts+Tc), and as consistency checks 2Ts = int n r.grad vs (an
# identity once vs is inverted from n) and Ec' = Ec + Tc (then equivalent to E = -T);
# stationary approximations at the basis limit E + Ts = Exc - Exc', which is zero for
# homogeneous exchange alone and nonzero here with screened exchange or correlation.
# A poor basis adds the slope dE_SCF/dg to E + Ts, also where Exc - Exc' is zero.
import numpy as np
from scipy.linalg import eigh
from scipy.special import roots_laguerre, roots_legendre
from scipy.interpolate import make_interp_spline
from scipy.constants import physical_constants
from pyscf import gto
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi


def laguerre(order, x):
    L = np.ones((order + 1, x.size))
    L[1] = 1 - x
    for k in range(1, order):
        L[k + 1] = ((2 * k + 1 - x) * L[k] - k * L[k - 1]) / (k + 1)
    dL = np.zeros_like(L)
    dL[1:] = -np.cumsum(L, axis=0)[:-1]
    return L, dL


def correlated_atom(Z, order):
    # Psi = P(a,b,c) exp(-zeta(r1+r2)), a=r2+u-r1, b=r1+u-r2, c=r1+r2-u, u=r12
    zeta = Z - 0.3
    x, w = roots_laguerre(order + 3)
    xa, xb, xc = [m.ravel() for m in np.meshgrid(x, x, x, indexing='ij')]
    wt = np.einsum('i,j,k->ijk', w, w, w).ravel() * pi**2 / zeta**3
    a, b, c = xa / zeta, xb / zeta, xc / (2 * zeta)
    r1, r2, u = (b + c) / 2, (a + c) / 2, (a + b) / 2
    wt = wt * r1 * r2 * u
    A, dA = laguerre(order, xa)
    B, dB = laguerre(order, xb)
    C, dC = laguerre(order, xc)
    idx = [(i, j, k) for i in range(order + 1) for j in range(i, order + 1)
           for k in range(order + 1) if i + j + k <= order]
    i, j, k = np.array(idx).T
    AB = A[i] * B[j] + A[j] * B[i]
    P = AB * C[k]
    Pa = zeta * (dA[i] * B[j] + dA[j] * B[i]) * C[k]
    Pb = zeta * (A[i] * dB[j] + A[j] * dB[i]) * C[k]
    Pc = 2 * zeta * AB * dC[k]
    P1, P2, Pu = -Pa + Pb + Pc - zeta * P, Pa - Pb + Pc - zeta * P, Pa + Pb - Pc
    cos1 = (r1**2 + u**2 - r2**2) / (2 * r1 * u)
    cos2 = (r2**2 + u**2 - r1**2) / (2 * r2 * u)
    cross = ((P1 * cos1 + P2 * cos2) * wt) @ Pu.T
    Tm = 0.5 * ((P1 * wt) @ P1.T + (P2 * wt) @ P2.T + 2 * (Pu * wt) @ Pu.T + cross + cross.T)
    S = (P * wt) @ P.T
    Vm = -Z * (P * (wt * (1 / r1 + 1 / r2))) @ P.T
    Wm = (P * (wt / u)) @ P.T
    e, vec = eigh(Tm + Vm + Wm, S)
    cf = vec[:, 0]
    E, T, V, W = e[0], cf @ Tm @ cf, cf @ Vm @ cf, cf @ Wm @ cf
    coef = np.zeros((order + 1,) * 3)
    np.add.at(coef, (i, j, k), cf)
    np.add.at(coef, (j, i, k), cf)
    coef = coef.reshape(order + 1, -1)
    # density and its radial derivative by quadrature over electron 2
    lx = np.linspace(np.log(2e-5 / Z), np.log(28.0 / Z), 300)
    r = np.exp(lx)
    tin, win = roots_legendre(40)
    yout, wout = roots_laguerre(order + 3)
    tu, wu = roots_legendre(order + 3)
    n, dn = np.zeros_like(r), np.zeros_like(r)
    shape = (-1, order + 1, order + 1)
    for p, s1 in enumerate(r):
        inner = s1 * (tin + 1) / 2
        s2 = np.concatenate([inner, s1 + yout / (2 * zeta)])
        w2 = np.concatenate([win * s1 / 2 * np.exp(-2 * zeta * inner),
                             wout / (2 * zeta) * np.exp(-2 * zeta * s1)])
        big, small = np.maximum(s1, s2), np.minimum(s1, s2)
        uu = (big[:, None] + small[:, None] * tu).ravel()
        ww = ((w2 * s2 * small)[:, None] * wu).ravel() * uu
        s2 = np.repeat(s2, tu.size)
        A, dA = laguerre(order, zeta * (s2 + uu - s1))
        B, dB = laguerre(order, zeta * (s1 + uu - s2))
        C, dC = laguerre(order, 2 * zeta * (s1 + s2 - uu))
        t0, t1 = (A.T @ coef).reshape(shape), (dA.T @ coef).reshape(shape)
        q = np.einsum('pjk,jp->kp', t0, B)
        f = (q * C).sum(0)
        fa = zeta * (np.einsum('pjk,jp->kp', t1, B) * C).sum(0)
        fb = zeta * (np.einsum('pjk,jp->kp', t0, dB) * C).sum(0)
        fc = 2 * zeta * (q * dC).sum(0)
        cs = (s1**2 + uu**2 - s2**2) / (2 * s1 * uu)
        radial = -fa + fb + fc - zeta * f + (fa + fb - fc) * cs
        pref = 4 * pi / s1 * np.exp(-2 * zeta * s1)
        n[p], dn[p] = pref * (ww @ f**2), 2 * pref * (ww @ (f * radial))
    wr = 4 * pi * r**3 * (lx[1] - lx[0])

    def cumulative(y):
        val = make_interp_spline(lx, y, k=7).antiderivative()(lx)
        return val - val[0]
    outer = cumulative(4 * pi * r**2 * n)
    vH = cumulative(4 * pi * r**3 * n) / r + outer[-1] - outer
    g = dn / (2 * n)
    dg = make_interp_spline(lx, g, k=7).derivative()(lx) / r
    vs = E + Z**2 / 2 + 0.5 * (dg + g**2) + g / r
    vc = vs + Z / r - vH / 2
    dn_dgamma = 3 * n + r * dn
    Ts, U = wr @ (dn**2 / (8 * n)), 0.5 * wr @ (n * vH)
    assert abs(wr @ n - 2) < 1e-7 and abs(-Z * wr @ (n / r) - V) < 1e-6
    return dict(E=E, T=T, V=V, W=W, Ts=Ts, U=U, Tc=T - Ts, Uc=W - U / 2, nb=len(idx),
                Ec=E - Ts - V - U / 2, dEc=wr @ (vc * dn_dgamma), virs=-wr @ (vs * dn_dgamma))


he10, he, z10 = correlated_atom(2, 10), correlated_atom(2, 12), correlated_atom(10, 10)
assert abs(he['Tc'] - he10['Tc']) < 5e-5            # expansion convergence
for d in (he, z10):
    assert abs(d['E'] + d['T']) < 2e-5              # exponent is not optimized
    assert d['Tc'] > 0.03
    assert abs(d['virs'] - 2 * d['Ts']) < 5e-5
    assert abs(d['dEc'] - (d['Ec'] + d['Tc'])) < 5e-5
assert abs(-he['E'] - he['Ts'] - 0.037) < 5e-4
assert 3.5 < he['dEc'] / z10['dEc'] < 8.0           # roughly 1/Z

print('He, Z=2, zeta=1.7 1/bohr, order 12, functions:', he['nb'])
for key, lab in [('E', 'E'), ('T', 'T'), ('V', 'V'), ('W', 'W'), ('Ts', 'Ts'), ('U', 'U'),
                 ('Tc', 'Tc = T-Ts'), ('Uc', 'Uc'), ('Ec', 'Ec'),
                 ('dEc', "Ec' from inverted vc"), ('virs', 'int n r.grad vs')]:
    print('  %s = %.6f hartree' % (lab, he[key]))
print('  Ex = -U/2 = %.6f hartree' % (-he['U'] / 2))
print('  Ec+Tc = %.6f hartree' % (he['Ec'] + he['Tc']))
print('  -E-Ts = %.6f hartree = %.4f eV' % (-he['E'] - he['Ts'], (-he['E'] - he['Ts']) * EV))
print('  (E-T)/T = %.6f ; (E-Ts)/Ts = %.6f' % (he['E'] / he['T'] - 1, he['E'] / he['Ts'] - 1))
print('  Tc/Ts = %.5f ; Tc/|Ec| = %.4f' % (he['Tc'] / he['Ts'], -he['Tc'] / he['Ec']))
print('  order 10 (%d functions): E = %.6f, Tc = %.6f hartree' % (he10['nb'], he10['E'], he10['Tc']))
print('Z=10, zeta=9.7 1/bohr, order 10: E = %.5f, Ts = %.5f hartree' % (z10['E'], z10['Ts']))
print("  Tc = %.5f, Ec = %.5f, Ec' = %.5f hartree" % (z10['Tc'], z10['Ec'], z10['dEc']))
print("  Tc/|Ec| = %.4f ; Ec'(Z=2)/Ec'(Z=10) = %.2f" % (-z10['Tc'] / z10['Ec'], he['dEc'] / z10['dEc']))

# self-consistent calculations in s Gaussians with a radial grid
gx = np.linspace(np.log(1e-6), np.log(20.0), 1200)
R = np.exp(gx)
WR = 4 * pi * R**3 * (gx[1] - gx[0])
OMEGA = 0.5


class Basis:
    def __init__(self, exps):
        m = len(exps)
        mol = gto.M(atom='He 0 0 0', basis={'He': [[0, [float(a), 1.0]] for a in exps]}, verbose=0)
        self.S, self.T, self.V = [mol.intor(s) for s in ('int1e_ovlp', 'int1e_kin', 'int1e_nuc')]
        eri = mol.intor('int2e')
        with mol.with_range_coulomb(OMEGA):
            lr = mol.intor('int2e')
        self.J = eri.reshape(m * m, m * m)
        self.K = {'HF': eri.transpose(0, 2, 1, 3).reshape(m * m, m * m),
                  'SR': (eri - lr).transpose(0, 2, 1, 3).reshape(m * m, m * m)}
        self.ao = (2 * exps / pi)**0.75 * np.exp(-np.outer(R**2, exps))
        self.dao = -2 * np.outer(R, exps) * self.ao

    def density(self, D):
        t = self.ao @ D
        return np.maximum((t * self.ao).sum(1), 0), 2 * (t * self.dao).sum(1)

    def piece(self, code, D):
        if code in self.K:
            K = (self.K[code] @ D.ravel()).reshape(D.shape)
            return -0.25 * np.sum(K * D), -0.5 * K
        n, dn = self.density(D)
        if libxc.xc_type(code) == 'LDA':
            exc, vxc = libxc.eval_xc(code, n, spin=0, deriv=1)[:2]
            return WR @ (n * exc), self.ao.T @ (self.ao * (WR * vxc[0])[:, None])
        rho = np.array([n, dn, 0 * n, 0 * n])
        exc, vxc = libxc.eval_xc(code, rho, spin=0, deriv=1)[:2]
        M = self.ao.T @ (self.dao * (2 * WR * vxc[1] * dn)[:, None])
        return WR @ (n * exc), self.ao.T @ (self.ao * (WR * vxc[0])[:, None]) + M + M.T

    def scf(self, codes):
        h = self.T + self.V
        c = eigh(h, self.S)[1][:, 0]
        D = 2 * np.outer(c, c)
        for it in range(60):
            F = h + (self.J @ D.ravel()).reshape(D.shape) + sum(self.piece(q, D)[1] for q in codes)
            c = eigh(F, self.S)[1][:, 0]
            new = 2 * np.outer(c, c)
            resid = abs(np.sum((new - D) * self.T))
            D = 0.7 * new + 0.3 * D
        assert resid < 1e-6
        Ts, V, U = self.terms(new)
        return Ts + V + U + sum(self.piece(q, new)[0] for q in codes), Ts, new

    def terms(self, D):
        return np.sum(D * self.T), np.sum(D * self.V), 0.5 * D.ravel() @ self.J @ D.ravel()


exps, step, gam = 0.03 * 2.0**np.arange(24), 1e-3, 1.3
# exponents times g^2 with the same density matrix realize n_g
bas, plus, minus, far = [Basis(exps * g**2) for g in (1, 1 + step, 1 - step, gam)]
assert np.allclose(bas.ao.T @ (bas.ao * WR[:, None]), bas.S, atol=1e-8)
LX, BX, PX, LC, PC = 'LDA_X,', 'GGA_X_B88,', 'GGA_X_PBE,', ',LDA_C_PW', ',GGA_C_PBE'
print('SCF: 24 s Gaussians 0.03*2^k 1/bohr^2, omega = %.1f 1/bohr, step = %.0e' % (OMEGA, step))
res = {}
for name, codes in [('HF', ['HF']), ('LDA-x', [LX]), ('B88-x', [BX]), ('PBE-x', [PX]),
                    ('SR-x', ['SR']), ('LDA-xc', [LX, LC]), ('PBE-xc', [PX, PC])]:
    E, Ts, D = bas.scf(codes)
    exc = sum(bas.piece(q, D)[0] for q in codes)
    dexc = sum(plus.piece(q, D)[0] - minus.piece(q, D)[0] for q in codes) / (2 * step)
    n, dn = bas.density(D)
    ok = n > 1e-30
    assert abs(WR[ok] @ (dn[ok]**2 / (8 * n[ok])) - Ts) < 1e-6   # von Weizsaecker form
    assert abs(E + Ts - (exc - dexc)) < 2e-5                      # basis-limit residual
    if name in ('HF', 'LDA-x', 'B88-x', 'PBE-x'):
        assert abs(E + Ts) < 2e-5
    else:
        assert abs(E + Ts) > 5e-3
    res[name] = (E, Ts, D)
    print('  %s: E = %.6f, Ts = %.6f, E+Ts = %.6f hartree' % (name, E, Ts, E + Ts))
    if name in ('SR-x', 'LDA-xc', 'PBE-xc'):
        q = codes[-1]
        e0 = bas.piece(q, D)[0]
        de = (plus.piece(q, D)[0] - minus.piece(q, D)[0]) / (2 * step)
        assert abs(E + Ts - (e0 - de)) < 2e-5
        print("    %s = %.6f, derivative = %.6f, difference = %.6f hartree"
              % ('Ex' if q == 'SR' else 'Ec', e0, de, e0 - de))

E, Ts, D = res['LDA-xc']
n = bas.density(D)[0]
ec, vc = libxc.eval_xc(LC, n, spin=0, deriv=1)[:2]
tc_lda = WR @ (n * (3 * vc[0] - 4 * ec))
assert abs(tc_lda + E + Ts) < 2e-5
print('  LDA int n(3vc-4ec) = %.6f hartree = %.4f eV' % (tc_lda, tc_lda * EV))
print('  PBE -E-Ts = %.4f eV' % (-(res['PBE-xc'][0] + res['PBE-xc'][1]) * EV))
print('  E(HF)-E(exact) = %.6f hartree' % (res['HF'][0] - he['E']))
print('  Ts(exact n)-T(HF) = %.6f hartree' % (he['Ts'] - res['HF'][1]))
assert 0 < (res['HF'][0] - he['E']) < -he['Ec']

D = res['HF'][2]
assert abs(bas.piece('HF', D)[0] + bas.terms(D)[2] / 2) < 1e-8
rat = np.array(far.terms(D)) / np.array(bas.terms(D))
assert np.allclose(rat, [gam**2, gam, gam], atol=1e-8)
print('Ratios X[n_g]/X[n], HF density, g = %.1f:' % gam)
print('  Ts %.5f, V %.5f, U %.5f' % tuple(rat))
for q, lab, homogeneous in [('HF', 'exact x', 1), (LX, 'LDA x', 1), (BX, 'B88 x', 1), (PX, 'PBE x', 1),
                            ('SR', 'SR x', 0), (LC, 'PW92 c', 0), (PC, 'PBE c', 0)]:
    ratio = far.piece(q, D)[0] / bas.piece(q, D)[0]
    assert abs(ratio - gam) < 1e-6 if homogeneous else abs(ratio - gam) > 0.02
    print('  %s %.5f' % (lab, ratio))

small = 0.5 * 4.0**np.arange(4)
E, T, _ = Basis(small).scf(['HF'])
slope = (Basis(small * (1 + step)**2).scf(['HF'])[0]
         - Basis(small * (1 - step)**2).scf(['HF'])[0]) / (2 * step)
assert abs(E + T - slope) < 1e-5 and abs(E + T) > 1e-3
print('HF, 4 Gaussians 0.5*4^k 1/bohr^2: E = %.6f, T = %.6f hartree' % (E, T))
print('  E+T = %.6f, dE_SCF/dg = %.6f hartree' % (E + T, slope))
print('all assertions hold')
```

Printed output:

```
He, Z=2, zeta=1.7 1/bohr, order 12, functions: 252
  E = -2.903724 hartree
  T = 2.903724 hartree
  V = -6.753266 hartree
  W = 0.945818 hartree
  Ts = 2.867081 hartree
  U = 2.049137 hartree
  Tc = T-Ts = 0.036643 hartree
  Uc = -0.078750 hartree
  Ec = -0.042107 hartree
  Ec' from inverted vc = -0.005464 hartree
  int n r.grad vs = 5.734162 hartree
  Ex = -U/2 = -1.024568 hartree
  Ec+Tc = -0.005464 hartree
  -E-Ts = 0.036643 hartree = 0.9971 eV
  (E-T)/T = -2.000000 ; (E-Ts)/Ts = -2.012781
  Tc/Ts = 0.01278 ; Tc/|Ec| = 0.8702
  order 10 (161 functions): E = -2.903724, Tc = 0.036643 hartree
Z=10, zeta=9.7 1/bohr, order 10: E = -93.90681, Ts = 93.86225 hartree
  Tc = 0.04455, Ec = -0.04569, Ec' = -0.00114 hartree
  Tc/|Ec| = 0.9751 ; Ec'(Z=2)/Ec'(Z=10) = 4.81
SCF: 24 s Gaussians 0.03*2^k 1/bohr^2, omega = 0.5 1/bohr, step = 1e-03
  HF: E = -2.861680, Ts = 2.861680, E+Ts = -0.000000 hartree
  LDA-x: E = -2.723640, Ts = 2.723640, E+Ts = -0.000000 hartree
  B88-x: E = -2.863379, Ts = 2.863379, E+Ts = -0.000000 hartree
  PBE-x: E = -2.852038, Ts = 2.852037, E+Ts = -0.000000 hartree
  SR-x: E = -2.382545, Ts = 2.728545, E+Ts = 0.346000 hartree
    Ex = -0.514566, derivative = -0.860566, difference = 0.346000 hartree
  LDA-xc: E = -2.834455, Ts = 2.767389, E+Ts = -0.067066 hartree
    Ec = -0.111080, derivative = -0.044014, difference = -0.067066 hartree
  PBE-xc: E = -2.892935, Ts = 2.855947, E+Ts = -0.036987 hartree
    Ec = -0.041064, derivative = -0.004076, difference = -0.036987 hartree
  LDA int n(3vc-4ec) = 0.067066 hartree = 1.8250 eV
  PBE -E-Ts = 1.0065 eV
  E(HF)-E(exact) = 0.042044 hartree
  Ts(exact n)-T(HF) = 0.005401 hartree
Ratios X[n_g]/X[n], HF density, g = 1.3:
  Ts 1.69000, V 1.30000, U 1.30000
  exact x 1.30000
  LDA x 1.30000
  B88 x 1.30000
  PBE x 1.30000
  SR x 1.51434
  PW92 c 1.10571
  PBE c 1.02335
HF, 4 Gaussians 0.5*4^k 1/bohr^2: E = -2.832320, T = 3.033787 hartree
  E+T = 0.201468, dE_SCF/dg = 0.201468 hartree
all assertions hold
```
